# Silane's zero-point energy from fundamentals, with its first anharmonic correction

Silane enters a deposition reactor as a gas and leaves its silicon on a hot wafer. To calculate how readily the molecule breaks up, one starts from electronic energies at fixed nuclei and adds the energy of nuclear motion. Even in its lowest state the molecule vibrates. Half the sum of the observed vibrational quanta puts this zero-point energy close to 0.83 eV. The list of frequencies behind such an estimate, measured or calculated, carries errors. How much does a frequency error of one per cent matter, and is it the largest error in the estimate?

## Which vibrations there are

Five nuclei have 15 coordinates. Three describe translation and three rotation, so nine vibrations remain. The tetrahedral symmetry sorts them into degenerate sets.

For each class of symmetry operations, only nuclei that stay in place contribute to the character of the 15 displacements. In the order $E$, $8C_3$, $3C_2$, $6S_4$, $6\sigma_d$, the number of such nuclei is $5,2,1,1,3$, and each contributes $3,0,-1,-1,1$. The products are
$$15,\;0,\;-1,\;-1,\;3 .$$
Translations have characters $3,0,-1,-1,1$ and rotations $3,0,-1,1,-1$. Subtracting both leaves
$$\chi_{\rm vib}=9,\;0,\;1,\;-1,\;3 .$$
The group has 24 elements. Projection on the species gives
$$n(a_1)=\frac{9+0+3-6+18}{24}=1,\qquad n(e)=\frac{18+0+6+0+0}{24}=1,$$
$$n(t_2)=\frac{27+0-3+6+18}{24}=2 .$$
These account for $1+2+2\cdot3=9$ vibrations, so no other species occurs.

The four bond lengths alone have characters $4,1,0,0,2$, the numbers of bonds left in place. They contain $a_1$ once, from $(4+8+12)/24$, and $t_2$ once, from $(12+12)/24$. There are therefore four stretches, $a_1+t_2$, and five bends, $e+t_2$. The two $t_2$ sets can mix, so "stretch" and "bend" name their main character.

## Leading order: half the sum

Let $q$ be a column of small displacements, with kinetic energy $\tfrac12\dot q^TT\dot q$ and potential energy $\tfrac12q^TVq$. Solve $Vc=\omega^2Tc$ and collect the solutions as columns of a matrix $C$, normalized so that $C^TTC=1$. Then $C^TVC$ is diagonal with entries $\omega_k^2$. With $q=CQ$ the Hamiltonian separates:
$$H=\sum_k\tfrac12\left(P_k^2+\omega_k^2Q_k^2\right),\qquad E=\sum_k\hbar\omega_k\left(v_k+\tfrac12\right).$$
The ground state has all $v_k=0$. Coupling between the original coordinates changes the frequencies, but the rule of half the sum survives it.

Spectroscopists quote wavenumbers $\tilde\nu$, with $\hbar\omega=hc\tilde\nu$. What they observe are fundamentals, the transitions from the ground state to states with one quantum. Putting these in place of harmonic wavenumbers defines the estimate
$$Z=\frac{hc}{2}\sum_i g_i\tilde\nu_i ,$$
where $g_i$ is the degeneracy. In a harmonic molecule $Z$ is the zero-point energy. In a real one it is a leading-order estimate, and its correction is worked out below.

Rough observed values are 2200 cm$^{-1}$ for both stretches, 970 cm$^{-1}$ for the $e$ bend and 910 cm$^{-1}$ for the $t_2$ bend. Hence
$$\sum_i g_i\tilde\nu_i=2200+2(970)+3(2200)+3(910)=13470\ \text{cm}^{-1}.$$
Half of this is 6735 cm$^{-1}$, so
$$Z=0.835\ \text{eV}=19.26\ \text{kcal/mol}.$$

The inputs have two figures. Each stretch may be off by 50 cm$^{-1}$ and each bend by 5 cm$^{-1}$. In the worst case all errors have the same sign and $Z$ moves by $\tfrac12(4\cdot50+5\cdot5)\approx113$ cm$^{-1}$, or 0.014 eV. The value 0.83 eV lies inside this interval, and the third figure has no meaning. The stretches supply $8800/13470=65.3$ per cent of $Z$, although they are fewer than the bends.

## A uniform frequency error

Let every wavenumber be multiplied by $1+\varepsilon$. The common factor leaves the sum:
$$\delta Z=\frac{hc}{2}\sum_i g_i(1+\varepsilon)\tilde\nu_i-\frac{hc}{2}\sum_i g_i\tilde\nu_i=\varepsilon Z .$$
For $\varepsilon=0.01$ this is 67.3 cm$^{-1}$, 8.35 meV or 0.193 kcal/mol, thus about 0.2 kcal/mol. The rounding of the inputs allows an error of 0.32 kcal/mol in $Z$, which is larger than this shift. It changes the shift itself by one per cent of 0.32, about 0.003 kcal/mol. In absolute terms the shift is therefore known much better than the energy, while the relative uncertainty of the two is the same.

If the relative errors $\varepsilon_i$ differ, the same subtraction gives a weighted mean,
$$\frac{\delta Z}{Z}=\sum_i w_i\varepsilon_i,\qquad w_i=\frac{g_i\tilde\nu_i}{\sum_jg_j\tilde\nu_j}.$$
An error of one per cent in the stretches alone costs $0.653\times0.193\approx0.13$ kcal/mol. Errors of opposite sign in stretches and bends partly cancel.

The error may also sit in the force constants. Let all of them be multiplied by $1+\eta$ at fixed masses and geometry. Then $V\to(1+\eta)V$, every $\omega^2$ grows by the same factor, and
$$\frac{\omega'}{\omega}=\sqrt{1+\eta}=1+\frac{\eta}{2}-\frac{\eta^2}{8}+\dots$$
For $\eta=0.02$ the first term gives 1 per cent and the next one removes 0.005 per cent. The result is 0.995 per cent.

## The small parameter of an anharmonic bond

A bond is easier to stretch than to compress, and its levels normally move closer together as the energy rises. The Morse curve describes both features with two constants, a depth $D$ and an inverse length $a$. For extension $s$,
$$U=D(1-e^{-as})^2=Da^2s^2-Da^3s^3+\tfrac{7}{12}Da^4s^4+\dots$$
The first term fixes the harmonic frequency through $Da^2=\tfrac12\mu\omega^2$, where $\mu$ is the reduced mass. The quantum length is $\sigma=\sqrt{\hbar/\mu\omega}$, so $Da^2=\hbar\omega/2\sigma^2$. The small parameter is $\beta=a\sigma$, the size of the quantum motion compared with the length over which the bond softens. The cubic term is of order $\beta$ and the quartic of order $\beta^2$, both relative to $\hbar\omega$. The cubic term has no diagonal elements and first acts in second order. Both therefore enter the energy at order $\beta^2$ and must be kept together.

Write $s=(\sigma/\sqrt2)(b+b^\dagger)$ with ladder operators $b$ and $b^\dagger$. The state $(b+b^\dagger)^2|v\rangle$ has components $\sqrt{(v+1)(v+2)}$, $2v+1$ and $\sqrt{v(v-1)}$ on $v+2$, $v$ and $v-2$. The sum of their squares is the diagonal element of the fourth power:
$$\langle v|(b+b^\dagger)^4|v\rangle=6v^2+6v+3 .$$
The prefactor is $\tfrac7{12}Da^4\cdot\sigma^4/4=\tfrac{7}{96}\hbar\omega\beta^2$.

The third power leads to $v+3$, $v+1$, $v-1$ and $v-3$. The squared matrix elements are $(v+1)(v+2)(v+3)$, $9(v+1)^3$, $9v^3$ and $v(v-1)(v-2)$. The energy denominators are $-3,-1,+1,+3$ in units of $\hbar\omega$. The second-order sum is
$$-\frac{(v+1)(v+2)(v+3)-v(v-1)(v-2)}{3}-9\left[(v+1)^3-v^3\right].$$
The first part equals $-(3v^2+3v+2)$ and the second $-(27v^2+27v+9)$, together $-(30v^2+30v+11)$. The prefactor is $(Da^3)^2(\sigma^6/8)/\hbar\omega=\tfrac{1}{32}\hbar\omega\beta^2$. Adding both contributions gives
$$\Delta E_v=\frac{\hbar\omega\beta^2}{96}\left[42v^2+42v+21-90v^2-90v-33\right]=-\frac{\hbar\omega\beta^2}{2}\left(v+\tfrac12\right)^2 .$$
In wavenumbers, with $\tilde\omega=\omega/2\pi c$, the levels to this order are
$$G(v)=\tilde\omega\left(v+\tfrac12\right)-x\left(v+\tfrac12\right)^2,\qquad x=\tfrac12\beta^2\tilde\omega .$$

## The first correction to the half-sum

The ground level is $G(0)=\tilde\omega/2-x/4$. The fundamental is
$$\tilde\nu=G(1)-G(0)=\tilde\omega-x\left(\tfrac94-\tfrac14\right)=\tilde\omega-2x .$$
Half the fundamental is $\tilde\omega/2-x$, and therefore
$$G(0)-\frac{\tilde\nu}{2}=\frac{3x}{4},\qquad \frac{\tilde\omega}{2}-G(0)=\frac{x}{4}.$$
The true zero-point level lies between the two half-values, three quarters of the way up. The fundamental contains the lowering of the upper level, $9x/4$, which is nine times that of the ground level. Half the fundamental therefore comes out too low. Half the harmonic wavenumber is too high, but by a third as much.

For numbers, one Si–H bond of silane was stretched with the other nuclei fixed. The energies come from second-order Møller–Plesset theory (MP2) with frozen core in the def2-TZVP basis, and the levels from a numerical solution on that curve with the reduced mass of silicon and hydrogen. The fixed nuclei define only the potential curve; in the motion itself silicon recoils. The results are $\tilde\omega=2311.1$, $\tilde\nu=2250.6$ and $G(0)=1149.3$ cm$^{-1}$. In the larger def2-TZVPP basis these three values are 1 to 3 cm$^{-1}$ lower, but the gap computed next changes by only about 0.1 cm$^{-1}$. Directly from the levels,
$$G(0)-\frac{\tilde\nu}{2}=1149.3-1125.3=24.0\ \text{cm}^{-1}.$$
Half the difference of the first two level spacings gives $x=29.8$ cm$^{-1}$, so $3x/4=22.3$ cm$^{-1}$. The small parameter is $\beta^2=2x/\tilde\omega\approx0.026$.

The formula falls short by 1.7 cm$^{-1}$, about 7 per cent of the correction. The levels show where this comes from. With $x=29.8$ the formula predicts $G(0)=1148.1$ cm$^{-1}$, which is 1.2 too low. It also predicts $\tilde\nu=2251.5$ cm$^{-1}$, which is 0.9 too high and contributes half of that to the gap.

A shift of the first kind is expected already at order $\beta^2$. Let $A$ and $B$ be the prefactors of the quartic and cubic contributions for a general curve. Using $v^2+v=(v+\tfrac12)^2-\tfrac14$,
$$A(6v^2+6v+3)-B(30v^2+30v+11)=(6A-30B)\left(v+\tfrac12\right)^2+\frac{3A-7B}{2}.$$
For the Morse curve $A:B=7:3$ and the constant vanishes. For another curve it generally remains. It raises or lowers all levels together, so no transition between levels of the same curve reveals it.

## From one bond to four

The bonds share the silicon nucleus. When one hydrogen moves, silicon recoils and the other bonds feel it. This adds $\gamma\,p_ip_j$ for each pair of bonds, where $p_i$ is the momentum conjugate to the extension of bond $i$ and $\gamma=\cos\theta/m_{\rm Si}=-1/(3m_{\rm Si})$ at the tetrahedral angle.

To first order in $\gamma$ the ground energy does not change, because a real bound state has $\langle p\rangle=0$. Among the four states with one quantum in one bond, the coupling has equal off-diagonal elements $\kappa=\gamma|\langle1|p|0\rangle|^2$ and no diagonal ones. The eigenvalues are $\tilde\nu+3\kappa/hc$ once and $\tilde\nu-\kappa/hc$ three times. These are the $a_1$ and $t_2$ stretches of this recoil model, and their sum is still $4\tilde\nu$. The gap between the zero-point energy and the half-sum is thus four times that of one bond:
$$\Delta_{\rm str}=4\left[G(0)-\tfrac12\tilde\nu\right]\approx3x .$$

With the computed levels this is 95.9 cm$^{-1}$. Diagonalizing the four coupled bonds also gives 95.9 cm$^{-1}$, so effects of second order in the recoil do not show at this precision. That calculation contains the recoil but no coupling of the bonds through the potential. The model's splitting of the stretches is therefore not that of silane: in def2-SVP recoil alone separates $a_1$ and $t_2$ by about 52 cm$^{-1}$, and coupling through the potential cancels most of this. The same coupling changes the zero-point gap by only about 2 cm$^{-1}$. In the smaller def2-SVP basis four times the one-bond gap is 98.1 cm$^{-1}$.

The correction amounts to 0.274 kcal/mol, or 1.42 times the shift caused by a one per cent frequency error. In this model, using the stretch fundamentals as if they were harmonic thus costs more than an error of one per cent in all frequencies, even when the fundamentals are perfectly known. The bends and their coupling to the stretches add terms that are not computed here. With the stretch correction the estimate becomes
$$0.835+0.012=0.847\ \text{eV},$$
still with the rounding uncertainty of 0.014 eV. Anharmonicity of the bends, and between stretches and bends, is not included, so this is a partly corrected value.

## Beside a calculated set of frequencies

MP2 in def2-TZVP gives harmonic wavenumbers of 2303 ($a_1$ stretch), 1000 ($e$ bend), 2311 ($t_2$ stretch) and 950 cm$^{-1}$ ($t_2$ bend). Their half-sum is 0.873 eV. Going from def2-SVP to def2-TZVP lowered it by 0.149 kcal/mol, about three quarters of the one per cent shift. Two basis sets that differ by this much do not show convergence to 0.1 kcal/mol.

This 0.873 eV should not be compared directly with 0.835 eV, since one is harmonic and the other built from fundamentals. In the one-bond model each bond loses $2311.1-2250.6=60.5$ cm$^{-1}$ between its harmonic wavenumber and its fundamental. Four bonds lower the half-sum by $\tfrac12\cdot4\cdot60.5=121$ cm$^{-1}$, which leaves 0.858 eV. The remaining excess over the observed estimate is 2.8 per cent. It contains the error of MP2, the finite basis, the missing anharmonicity of the bends and of the couplings between modes, and the rounding of the observed values. These numbers do not separate the four.

The raw MP2 wavenumbers do not settle whether the error is uniform. Relative to the rough observed values, the $t_2$ stretch is 5.0 per cent high and the $e$ bend 3.1 per cent. Lowering the stretch by the 60.5 cm$^{-1}$ of the one-bond model leaves 2.3 per cent, so the order of the two reverses. The rounding of the stretches alone allows about 2 per cent, and the figure for the bend still contains its anharmonicity. If the errors of the modes do differ, the weighted mean above replaces the single $\varepsilon$.

## At the temperature of the reactor

Thermal deposition from silane runs hot; 900 K serves here as a rough process temperature. An equilibrium constant then depends on the vibrational free energy. For one harmonic mode with quantum $u=hc\tilde\nu$, the geometric sum over levels gives
$$F=-kT\ln\sum_{v=0}^{\infty}e^{-(v+1/2)u/kT}=\frac u2+kT\ln\left(1-e^{-u/kT}\right).$$
A relative error $\varepsilon$ changes $u$ by $\varepsilon u$. To first order,
$$\delta F=\varepsilon u\frac{dF}{du}=\varepsilon u\left[\frac12+\frac{1}{e^{u/kT}-1}\right]=\varepsilon\,\frac u2\coth\frac{u}{2kT}.$$
The total is the sum over the nine modes.

There are two limits. For $kT\ll u$ the hyperbolic cotangent is $1+2e^{-u/kT}+\dots$, and the zero-point result returns with an exponentially small correction. For $kT\gg u$, $\coth y=1/y+y/3+\dots$ gives
$$\delta F=\varepsilon kT\left[1+\frac{1}{12}\left(\frac{u}{kT}\right)^2+\dots\right].$$
Every mode then contributes the same amount whatever its frequency, and stretches lose their larger weight. Silane at 900 K lies between the two limits: by the full formula the stretches still supply about 56 per cent of the shift.

For silane at 900 K the formula gives 0.239 kcal/mol for one per cent, against 0.193 for the zero-point part alone. Evaluating $F$ at both sets of wavenumbers gives 0.238. The small deficit has the expected sign: $dF/du$ falls as $u$ grows, so the second-order term in $\varepsilon$ is negative.

If nothing cancelled this shift, an equilibrium constant would change by the factor $e^{\delta F/RT}=1.143$. Frequencies of silane that are too high raise the free energy of the reactant and so favour its consumption. In a complete reaction the products carry errors too. With the same $\varepsilon$ for all species, the net shift is $\varepsilon$ times the difference of the sums over products and reactants. The 14 per cent then describes silane alone, not the reaction.

For a real reactor, the wavenumbers and the temperature used here are rough but representative. Harmonic motion is an approximation: for the stretches alone, using fundamentals as if they were harmonic makes the zero-point energy about 0.27 kcal/mol too low. At 900 K excited bending states are also populated, and their anharmonicity is outside this estimate. Most of the values used in the text are collected in the numerical output below.

## Numbers as computed

```
rough observed a1 stretch, degeneracy 1: 2200 cm^-1
rough observed e bend, degeneracy 2: 970 cm^-1
rough observed t2 stretch, degeneracy 3: 2200 cm^-1
rough observed t2 bend, degeneracy 3: 910 cm^-1
sum of nine fundamentals: 13470 cm^-1
half-sum Z: 6735 cm^-1
half-sum Z: 0.835 eV
half-sum Z: 19.26 kcal/mol
largest rounding error of Z: 0.014 eV
largest rounding error of Z: 0.32 kcal/mol
share of Z from stretches: 65.3 per cent
shift of Z for 1 per cent: 67.3 cm^-1
shift of Z for 1 per cent: 8.35 meV
shift of Z for 1 per cent: 0.193 kcal/mol
Z change for 2 per cent in force constants: 0.995 per cent
RHF displacement method minus Hessian, largest: 0.73 cm^-1
RHF t2 pair, diagonalized ground energy: 1673.34 cm^-1
RHF t2 pair, half-sum: 1673.34 cm^-1
MP2 bond length def2-SVP: 1.4808 angstrom
MP2 bond length def2-TZVP: 1.4767 angstrom
MP2 harmonic a1 stretch, SVP / TZVP: 2322 / 2303 cm^-1
MP2 harmonic e bend, SVP / TZVP: 1005 / 1000 cm^-1
MP2 harmonic t2 stretch, SVP / TZVP: 2327 / 2311 cm^-1
MP2 harmonic t2 bend, SVP / TZVP: 959 / 950 cm^-1
MP2 harmonic zero-point energy def2-SVP: 0.8796 eV
MP2 harmonic zero-point energy def2-TZVP: 0.8731 eV
basis shift, TZVP minus SVP: -0.149 kcal/mol
one bond, harmonic wavenumber (TZVP): 2311.1 cm^-1
one bond, fundamental (TZVP): 2250.6 cm^-1
one bond, zero-point energy (TZVP): 1149.3 cm^-1
one bond, anharmonicity x (TZVP): 29.8 cm^-1
one bond, bias from levels: 24.0 cm^-1
one bond, bias from 3x/4: 22.3 cm^-1
four bonds, 4 times one-bond bias (TZVP): 95.9 cm^-1
four bonds, bias with recoil coupling (TZVP): 95.9 cm^-1
four bonds, 4 times one-bond bias (SVP): 98.1 cm^-1
stretch bias of Z (TZVP): 0.274 kcal/mol
stretch bias divided by 1 per cent shift: 1.42
MP2 half-sum with stretches lowered: 0.858 eV
its excess over observed Z: 2.8 per cent
rough process temperature: 900 K
free-energy shift for 1 per cent: 0.238 kcal/mol
coth formula for this shift: 0.239 kcal/mol
factor exp(shift/RT) in an equilibrium constant: 1.143
```
